# Why counterpoise corrections of atom-transfer transition states depend on the fragments: test program

```python
# Result under test: for an atom transfer A + BC -> AB + C the counterpoise
# correction of one fixed geometry depends on the fragments chosen:
#   delta(partition) = sum over fragments F of E(F|own basis) - E(F|full basis)
#   delta(A,BC) - delta(AB,C) = D(full) - D(own),
#   D = E(AB) + E(C) - E(A) - E(BC) with all nuclei frozen.
# Example: A = P (quartet), B = transferred H, C = leaving H.
# Energies are in hartree and lengths in angstrom inside the program;
# printed values are in eV, meV and nm. P 1s2s2p is frozen in correlation.
from functools import lru_cache
import numpy as np
import scipy.constants as sc
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, cc, lib
from pyscf.data import elements

lib.num_threads(1)
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
MEV = 1000 * HARTREE_EV
DZ, TZ = "cc-pvdz", "cc-pvtz"
HF, MP2, CC = 0, 1, 2          # positions in every energy array
saved_density, spin_square = {}, {}


@lru_cache(maxsize=None)
def energies(system, real, lent, spin, basis, coupled=False):
    """[HF, MP2, CCSD(T)] of atoms 'real' using also the functions of 'lent'."""
    atoms = [(s if i in real else "ghost-" + s, xyz)
             for i, (s, xyz) in enumerate(system) if i in real + lent]
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    if mol.nelectron == 1:
        mf.kernel()
        return np.full(3, float(mf.e_tot))
    mf.conv_tol, mf.max_cycle = 1e-11, 200
    key = (tuple(a[0] for a in atoms), spin, basis)
    first_time = key not in saved_density
    mf.kernel(saved_density.get(key))
    if first_time and (len(real) == 3 or spin == 4):
        # move to a lower Hartree-Fock solution if the first is unstable
        orbitals = mf.stability()[0]
        mf.kernel(mf.make_rdm1(orbitals, mf.mo_occ))
    assert mf.converged
    saved_density[key] = mf.make_rdm1()
    if mol.nelec[1] == 0:
        # two distant H atoms with parallel spins: only a negligible
        # dispersion energy is missing from Hartree-Fock
        return np.full(3, float(mf.e_tot))
    if spin:
        spin_square[key] = mf.spin_square()[0]
    core = 5 if any(system[i][0] == "P" for i in real) else None
    e_mp2 = mf.e_tot + mp.MP2(mf, frozen=core).run().e_corr
    e_cc = np.nan
    if coupled:
        solver = cc.CCSD(mf, frozen=core)
        solver.conv_tol, solver.max_cycle = 1e-9, 100
        solver.kernel()
        assert solver.converged
        e_cc = solver.e_tot
        if mol.nelectron > 2:
            e_cc += solver.ccsd_t()
    return np.array([mf.e_tot, e_mp2, e_cc], dtype=float)


def chain(first, r1, r2, bend=0.0):
    return ((first, (0.0, 0.0, 0.0)), ("H", (0.0, 0.0, float(r1))),
            ("H", (float(r2 * np.sin(bend)), 0.0,
                   float(r1 + r2 * np.cos(bend)))))


def diatomic(first, r):
    return ((first, (0.0, 0.0, 0.0)), ("H", (0.0, 0.0, float(r))))


def lowering(system, fragment, spin, basis, coupled=False):
    others = tuple(i for i in range(len(system)) if i not in fragment)
    return (energies(system, fragment, (), spin, basis, coupled)
            - energies(system, fragment, others, spin, basis, coupled))


def correction(system, partition, basis, coupled=False):
    return sum(lowering(system, f, s, basis, coupled) for f, s in partition)


REACTANT = (((0,), 3), ((1, 2), 0))
PRODUCT = (((0, 1), 2), ((2,), 1))
ATOMS = (((0,), 3), ((1,), 1), ((2,), 1))


# ---- collinear saddle on the UMP2/cc-pVDZ surface ----
def surface(r1, r2, bend=0.0):
    return energies(chain("P", r1, r2, bend), (0, 1, 2), (), 3, DZ)[MP2]


def derivatives(x, h=0.02):
    a, b = x
    e0 = surface(a, b)
    ap, am = surface(a + h, b), surface(a - h, b)
    bp, bm = surface(a, b + h), surface(a, b - h)
    pp, mm = surface(a + h, b + h), surface(a - h, b - h)
    mixed = (pp + mm - ap - am - bp - bm + 2 * e0) / (2 * h * h)
    grad = np.array([ap - am, bp - bm]) / (2 * h)
    hess = np.array([[(ap + am - 2 * e0) / h**2, mixed],
                     [mixed, (bp + bm - 2 * e0) / h**2]])
    return grad, hess


x = np.array([1.50, 1.20])
for _ in range(14):
    gradient, hessian = derivatives(x)
    if np.linalg.norm(gradient) < 1e-4:
        break
    curv, modes = np.linalg.eigh(hessian)
    g = modes.T @ gradient
    # uphill along the softest direction, downhill along the other
    step = modes @ np.array([g[0] / abs(curv[0]), -g[1] / abs(curv[1])])
    x = x + step * min(1.0, 0.15 / np.linalg.norm(step))
assert np.linalg.norm(gradient) < 1e-4
curv = np.linalg.eigvalsh(hessian)
assert curv[0] < 0 < curv[1]
r_ph, r_hh = x
ts = chain("P", r_ph, r_hh)


def bond_energy(first, spin):
    return lambda r: energies(diatomic(first, r), (0, 1), (), spin, DZ)[MP2]


r_h2 = minimize_scalar(bond_energy("H", 0), bounds=(0.65, 0.90),
                       method="bounded", options={"xatol": 1e-4}).x
r_phmol = minimize_scalar(bond_energy("P", 2), bounds=(1.30, 1.60),
                          method="bounded", options={"xatol": 1e-4}).x
h2, ph = diatomic("H", r_h2), diatomic("P", r_phmol)

# ---- corrections and barriers ----
result = {}
for basis, coupled in ((DZ, True), (TZ, False)):
    e_ts = energies(ts, (0, 1, 2), (), 3, basis, coupled)
    e_p = energies(ts, (0,), (), 3, basis, coupled)
    e_h = energies(ts, (2,), (), 1, basis, coupled)
    e_h2 = energies(h2, (0, 1), (), 0, basis, coupled)
    e_phmol = energies(ph, (0, 1), (), 2, basis, coupled)
    result[basis] = dict(
        R=correction(ts, REACTANT, basis, coupled),
        Q=correction(ts, PRODUCT, basis, coupled),
        A=correction(ts, ATOMS, basis, coupled),
        A_h2=correction(h2, (((0,), 1), ((1,), 1)), basis, coupled),
        forward=e_ts - e_p - e_h2, reverse=e_ts - e_phmol - e_h,
        reaction=e_phmol + e_h - e_p - e_h2)
    # a larger basis cannot raise a variational energy
    for fragment, spin in REACTANT + PRODUCT + ATOMS:
        assert lowering(ts, fragment, spin, basis, coupled)[HF] > -1e-8
s2 = spin_square[(("P", "H", "H"), 3, DZ)]   # last stored at the saddle
d, t = result[DZ], result[TZ]
gap = d["R"] - d["Q"]
assert abs(gap[MP2]) > 1e-5 and abs(gap[CC]) > 1e-5
assert max(t["R"][MP2], t["Q"][MP2]) < max(d["R"][MP2], d["Q"][MP2])


def frozen_reaction(full):
    def e(f, s):
        lent = tuple(i for i in range(3) if i not in f) if full else ()
        return energies(ts, f, lent, s, DZ, True)[CC]
    return e((0, 1), 2) + e((2,), 1) - e((0,), 3) - e((1, 2), 0)


d_own, d_full = frozen_reaction(False), frozen_reaction(True)

# ---- whose functions lower the P atom and the leaving H atom? ----
p_by_transferred = (energies(ts, (0,), (), 3, DZ, True)
                    - energies(ts, (0,), (1,), 3, DZ))[MP2]
p_share = p_by_transferred / lowering(ts, (0,), 3, DZ, True)[MP2]
h_by_transferred = (energies(ts, (2,), (), 1, DZ, True)
                    - energies(ts, (2,), (1,), 1, DZ))[HF]
h_share = h_by_transferred / lowering(ts, (2,), 1, DZ, True)[HF]
assert p_share > 0.5

# ---- control: H + H2, symmetric and unsymmetric geometry ----
H_LEFT = (((0,), 1), ((1, 2), 0))
H_RIGHT = (((0, 1), 0), ((2,), 1))


def h3_gap(r1, r2):
    s = chain("H", r1, r2)
    return (correction(s, H_LEFT, DZ) - correction(s, H_RIGHT, DZ))[MP2]


gap_sym, gap_unsym = h3_gap(0.93, 0.93), h3_gap(0.85, 1.05)
assert abs(gap_sym) < 1e-7
assert abs(gap_unsym) > 1e-6

# ---- reactant valley: P is 1 nm away from H2 ----
# distant atoms are coupled high-spin: the coupling energy is nil there
far = chain("P", 10.0, r_h2)
far_R = correction(far, REACTANT, DZ)[MP2]
far_Q = correction(far, (((0, 1), 4), ((2,), 1)), DZ)[HF]
build_h2 = d["A_h2"][HF]
assert abs(far_R) < 2e-6, far_R
assert abs(far_Q - build_h2) < 1e-7, (far_Q, build_h2)
assert far_Q > 2e-7, far_Q

# ---- product valley: the leaving H is 1 nm away from PH ----
away = chain("P", r_phmol, 10.0)
away_Q = correction(away, PRODUCT, DZ)[MP2]
away_R = correction(away, (((0,), 3), ((1, 2), 2)), DZ)[MP2]
build_ph = correction(ph, (((0,), 3), ((1,), 1)), DZ)[MP2]
assert abs(away_Q) < 2e-6, away_Q
assert abs(away_R - build_ph) < 2e-6, (away_R, build_ph)
assert away_R > 1e-5, away_R


# ---- neglected effects: vibrations, tunnelling, basis, correlation ----
def mode_energies(b_matrix, force, masses):
    """Signed hbar*omega in eV; a negative value marks an imaginary mode."""
    w = b_matrix / np.sqrt(masses)
    lam = np.linalg.eigvalsh(w.T @ force @ w)
    omega = np.sqrt(np.abs(lam) * HARTREE_J / (1e-20 * sc.atomic_mass))
    return np.sign(lam) * sc.hbar * omega / sc.e


m_h, m_p = elements.MASSES[1], elements.MASSES[15]
masses = np.array([m_p, m_h, m_h])
stretch = mode_energies(np.array([[-1., 1., 0.], [0., -1., 1.]]),
                        hessian, masses)
angle = np.radians(8.0)
bend_rise = surface(r_ph, r_hh, angle) - surface(r_ph, r_hh)
bend_row = np.array([[1 / r_ph, -1 / r_ph - 1 / r_hh, 1 / r_hh]])
bend_modes = mode_energies(bend_row, np.array([[2 * bend_rise / angle**2]]),
                           masses)
bend = bend_modes[np.argmax(np.abs(bend_modes))]
v, h = bond_energy("H", 0), 0.01
k_h2 = (v(r_h2 + h) + v(r_h2 - h) - 2 * v(r_h2)) / h**2
h2_mode = mode_energies(np.array([[-1., 1.]]), np.array([[k_h2]]),
                        np.array([m_h, m_h])).max()
zpe_change = 0.5 * (stretch.max() + 2 * max(bend, 0.0) - h2_mode)
temperature = 900.0
kt = sc.k * temperature / sc.e
wigner = 1 + (stretch.min() / kt)**2 / 24

# ---- output ----
print("P + H2 -> PH + H, collinear quartet saddle, UMP2/cc-pVDZ")
print(f"saddle P-H, H-H lengths: {r_ph/10:.4f}, {r_hh/10:.4f} nm")
print(f"free H2, PH lengths: {r_h2/10:.4f}, {r_phmol/10:.4f} nm")
print("Corrections in meV: reactant-like, product-like, difference")
for name, r, i in (("UHF/DZ", d, HF), ("UMP2/DZ", d, MP2),
                   ("UCCSD(T)/DZ", d, CC), ("UHF/TZ", t, HF),
                   ("UMP2/TZ", t, MP2)):
    print(f"  {name}: {r['R'][i]*MEV:.2f}, {r['Q'][i]*MEV:.2f}, "
          f"{(r['R'][i]-r['Q'][i])*MEV:.2f}")
print("Fragment lowerings, UCCSD(T)/DZ, meV")
for name, f, s in (("P", (0,), 3), ("H2", (1, 2), 0),
                   ("PH", (0, 1), 2), ("leaving H", (2,), 1),
                   ("transferred H", (1,), 1)):
    print(f"  {name}: {lowering(ts, f, s, DZ, True)[CC]*MEV:.2f}")
print(f"frozen reaction energy, own bases: {d_own*HARTREE_EV:.5f} eV")
print(f"frozen reaction energy, full basis: {d_full*HARTREE_EV:.5f} eV")
print(f"P lowering from transferred-H functions alone: {100*p_share:.0f} % "
      "(UMP2/DZ)")
print(f"leaving-H lowering from the same functions: {100*h_share:.0f} %")
print("Electronic forward barrier, UCCSD(T)/DZ, eV")
f0 = d["forward"][CC]
print(f"  uncorrected: {f0*HARTREE_EV:.4f}")
print(f"  reactant-like: {(f0+d['R'][CC])*HARTREE_EV:.4f}")
print(f"  product-like, bare reactants: {(f0+d['Q'][CC])*HARTREE_EV:.4f}")
print(f"  product-like, its own asymptote: "
      f"{(f0+d['Q'][CC]-far_Q)*HARTREE_EV:.4f}")
print(f"  atomic, saddle and H2 alike: "
      f"{(f0+d['A'][CC]-d['A_h2'][CC])*HARTREE_EV:.4f}")
print(f"atomic correction, saddle: {d['A'][CC]*MEV:.2f} meV")
print(f"atomic correction, free H2: {d['A_h2'][CC]*MEV:.4f} meV")
print(f"reverse barrier, uncorrected: {d['reverse'][CC]*HARTREE_EV:.4f} eV")
print(f"reverse barrier, product-like: "
      f"{(d['reverse'][CC]+d['Q'][CC])*HARTREE_EV:.4f} eV")
print(f"reaction energy, uncorrected: {d['reaction'][CC]*HARTREE_EV:.4f} eV")
print(f"P 1 nm from H2, reactant-like (UMP2/DZ): {far_R*MEV:.4f} meV")
print(f"P 1 nm from H2, product-like (UHF/DZ): {far_Q*MEV:.4f} meV")
print(f"H 1 nm from PH, reactant-like (UMP2/DZ): {away_R*MEV:.4f} meV")
print(f"H 1 nm from PH, product-like (UMP2/DZ): {away_Q*MEV:.4f} meV")
print(f"H3 0.093/0.093 nm, difference: {abs(gap_sym)*MEV:.4f} meV")
print(f"H3 0.085/0.105 nm, difference: {gap_unsym*MEV:.4f} meV")
print(f"temperature, kT: {temperature:.0f} K, {1000*kt:.2f} meV")
print(f"rate-ratio inconsistency factor, UCCSD(T)/DZ: "
      f"{np.exp(abs(gap[CC])*HARTREE_EV/kt):.3f}")
print("Neglected or approximate effects")
print(f"  UMP2 forward barrier DZ, TZ: {d['forward'][MP2]*HARTREE_EV:.4f}, "
      f"{t['forward'][MP2]*HARTREE_EV:.4f} eV")
print(f"  UCCSD(T) minus UMP2 forward barrier, DZ: "
      f"{(d['forward'][CC]-d['forward'][MP2])*MEV:.1f} meV")
print(f"  saddle <S^2>, UHF/DZ (pure quartet 3.75): {s2:.3f}")
print(f"  energy rise on bending by 8 degrees: {bend_rise*MEV:.2f} meV")
print(f"  saddle quanta, real stretch and bend: {1000*stretch.max():.0f}, "
      f"{1000*bend:.0f} meV")
print(f"  imaginary-mode quantum: {1000*abs(stretch.min()):.0f} meV")
print(f"  zero-point change of forward barrier: {1000*zpe_change:.0f} meV")
print(f"  Wigner tunnelling factor: {wigner:.2f}")
print("done: every assertion held")
```

It prints:

```
P + H2 -> PH + H, collinear quartet saddle, UMP2/cc-pVDZ
saddle P-H, H-H lengths: 0.1481, 0.1413 nm
free H2, PH lengths: 0.0754, 0.1434 nm
Corrections in meV: reactant-like, product-like, difference
  UHF/DZ: 18.41, 3.02, 15.39
  UMP2/DZ: 55.89, 5.52, 50.37
  UCCSD(T)/DZ: 53.64, 6.21, 47.44
  UHF/TZ: 5.81, 0.53, 5.28
  UMP2/TZ: 27.13, 3.40, 23.73
Fragment lowerings, UCCSD(T)/DZ, meV
  P: 44.60
  H2: 9.04
  PH: 5.83
  leaving H: 0.37
  transferred H: 0.36
frozen reaction energy, own bases: -0.73736 eV
frozen reaction energy, full basis: -0.68992 eV
P lowering from transferred-H functions alone: 88 % (UMP2/DZ)
leaving-H lowering from the same functions: 8 %
Electronic forward barrier, UCCSD(T)/DZ, eV
  uncorrected: 1.7621
  reactant-like: 1.8157
  product-like, bare reactants: 1.7683
  product-like, its own asymptote: 1.7683
  atomic, saddle and H2 alike: 1.8074
atomic correction, saddle: 45.34 meV
atomic correction, free H2: 0.0118 meV
reverse barrier, uncorrected: 0.0551 eV
reverse barrier, product-like: 0.0613 eV
reaction energy, uncorrected: 1.7070 eV
P 1 nm from H2, reactant-like (UMP2/DZ): 0.0000 meV
P 1 nm from H2, product-like (UHF/DZ): 0.0118 meV
H 1 nm from PH, reactant-like (UMP2/DZ): 39.7826 meV
H 1 nm from PH, product-like (UMP2/DZ): 0.0000 meV
H3 0.093/0.093 nm, difference: 0.0000 meV
H3 0.085/0.105 nm, difference: 4.0593 meV
temperature, kT: 900 K, 77.56 meV
rate-ratio inconsistency factor, UCCSD(T)/DZ: 1.843
Neglected or approximate effects
  UMP2 forward barrier DZ, TZ: 1.7568, 1.7350 eV
  UCCSD(T) minus UMP2 forward barrier, DZ: 5.3 meV
  saddle <S^2>, UHF/DZ (pure quartet 3.75): 3.779
  energy rise on bending by 8 degrees: 3.18 meV
  saddle quanta, real stretch and bend: 209, 57 meV
  imaginary-mode quantum: 104 meV
  zero-point change of forward barrier: -117 meV
  Wigner tunnelling factor: 1.07
done: every assertion held
```
